# Cherenkov threshold in silicon and band-gap measurement at 200 keV: a program that tests the result

```python
# Result under test: an electron emits bulk Cherenkov light in a medium of
# index n only above T_c = m c^2 [1/sqrt(1-1/n^2) - 1]; above it, energy is
# lost even at photon energies below the band gap.
# Symbols: T kinetic energy (eV), E energy loss (eV), beta = v/c,
# k0 = E/(hbar c), K = E/(hbar v), q transverse wave number (1/nm),
# eps relative permittivity, t foil thickness (nm).
# Loss probabilities are per eV (foil) or per eV and nm of path (bulk).
# The path is straight: elastic scattering, strong at 20 keV, is left out.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

MC2 = sc.m_e * sc.c**2 / sc.e
HBARC = sc.hbar * sc.c / sc.e * 1e9
ALPHA = sc.fine_structure
GL_X, GL_W = np.polynomial.legendre.leggauss(500)


def speed(T):
    gamma = 1 + T / MC2
    return np.sqrt(1 - 1 / gamma**2)


def momentum(T):
    return np.sqrt(T * (T + 2 * MC2))


def threshold(n):
    return MC2 * (1 / np.sqrt(1 - 1 / n**2) - 1)


def contour(k0, q_max):
    """Path below the real q axis, passing under the photon poles."""
    corners = [0, (3 - 2j) * k0, 8 * k0]
    nodes, weights = [], []
    for a, b in zip(corners[:-1], corners[1:]):
        nodes.append((a + b) / 2 + (b - a) / 2 * GL_X)
        weights.append((b - a) / 2 * GL_W)
    if q_max > 8 * k0:
        half = np.log(q_max / (8 * k0)) / 2
        tail = 8 * k0 * np.exp(half * (1 + GL_X))
        nodes.append(tail)
        weights.append(half * GL_W * tail)
    return np.concatenate(nodes), np.concatenate(weights)


def bulk_work(q, E, T, eps):
    """Complex work integral per nm of path in an unbounded medium."""
    k0, b = E / HBARC, speed(T)
    K = k0 / b
    D = q**2 + K**2 - eps * k0**2
    return K**2 * (1 - eps * b**2) / (1j * k0 * eps * D)


def foil_work(q, E, T, eps, t):
    """Work integral for a foil in vacuum, and the two outgoing amplitudes."""
    k0 = E / HBARC
    K = k0 / speed(T)
    tiny = 1e-14j * k0**2
    kap0 = np.sqrt(q**2 - k0**2 - tiny)
    kap = np.sqrt(q**2 - eps * k0**2 - tiny)
    h0 = -1j * q / (q**2 + K**2 - k0**2)
    h1 = -1j * q / (q**2 + K**2 - eps * k0**2)
    x, p = np.exp(-kap * t), np.exp(1j * K * t)
    s, d = kap0 + kap / eps, (kap0 - kap / eps) * x
    r1 = 1j * K * (h1 / eps - h0) - kap0 * (h1 - h0)
    r2 = p * (1j * K * (h0 - h1 / eps) - kap0 * (h1 - h0))
    B = (s * r1 - d * r2) / (s**2 - d**2)
    C = (s * r2 - d * r1) / (s**2 - d**2)
    A = h1 - h0 + B + C * x
    F = (h1 - h0) * p + B * x + C
    inside = B * (1 - x / p) / (kap + 1j * K)
    inside = inside + C * (1 / p - x) / (kap - 1j * K)
    outside = A / (kap0 - 1j * K) + F / p / (kap0 + 1j * K)
    work = t * bulk_work(q, E, T, eps)
    work = work - q / k0 * (outside + inside / eps)
    return work, A, F


def aperture_q(T, angle):
    return momentum(T) / HBARC * angle


def bulk_loss(E, T, eps, q_max):
    q, w = contour(E / HBARC, q_max)
    total = np.sum(2 * np.pi * q * w * bulk_work(q, E, T, eps))
    return -ALPHA / (np.pi**2 * E) * total.real


def foil_loss(E, T, eps, t, q_max):
    q, w = contour(E / HBARC, q_max)
    total = np.sum(2 * np.pi * q * w * foil_work(q, E, T, eps, t)[0])
    return -ALPHA / (np.pi**2 * E) * total.real


def cherenkov_yield(n, T):
    return ALPHA / HBARC * (1 - 1 / (n * speed(T))**2)


def unretarded_loss(E, T, eps, q_max):
    K = E / HBARC / speed(T)
    pre = ALPHA / (np.pi * HBARC * speed(T)**2)
    return pre * (-1 / eps).imag * np.log(1 + (q_max / K)**2)


# Inputs of the example: rough silicon values
n = 3.5
eps_real = n**2
T_high, T_low = 200e3, 20e3
E_gap, E_below, E_above = 1.12, 1.0, 1.5
angle = 5e-3
A_abs = 6000.0
absorption = A_abs * (E_above - E_gap)**2
eps2 = n * absorption * 1e-7 * HBARC / E_above
eps_above = eps_real + 1j * eps2
T_c = threshold(n)
b_high = speed(T_high)
q_high, q_low = aperture_q(T_high, angle), aperture_q(T_low, angle)


# Threshold from exact energy and momentum conservation, forward photon
def spare_energy(T):
    final = np.sqrt((momentum(T) - n * E_below)**2 + MC2**2)
    return T + MC2 - E_below - final


T_recoil = brentq(spare_energy, 15e3, 30e3, xtol=1e-6)
assert abs(T_recoil / T_c - 1) < 1e-3

# Field calculation: no loss just below threshold, known yield above it
scale = cherenkov_yield(n, T_high)
assert abs(bulk_loss(E_below, 0.99 * T_c, eps_real, q_low)) < 1e-6 * scale
for T in (1.01 * T_c, 60e3, T_high):
    field = bulk_loss(E_below, T, eps_real, aperture_q(T, angle))
    assert abs(field - cherenkov_yield(n, T)) < 1e-5 * scale

# Position of the loss peak in transverse wave number
k0 = E_below / HBARC
q_peak = k0 * np.sqrt(n**2 - 1 / b_high**2)
q_grid = np.linspace(0.01, 8, 80001) * k0
density = -bulk_work(q_grid, E_below, T_high, eps_real + 0.01j).real
assert abs(q_grid[np.argmax(density)] / q_peak - 1) < 2e-3
deflection = q_peak * HBARC / momentum(T_high)
assert deflection < 0.01 * angle

# Unretarded interband signal against direct quadrature in log(q/K)
K_above = E_above / HBARC / b_high
log_integral = quad(lambda u: 2 * np.exp(2 * u) / (1 + np.exp(2 * u)),
                    -20, np.log(q_high / K_above))[0]
direct = ALPHA / (np.pi * HBARC * b_high**2)
direct *= eps2 / abs(eps_above)**2 * log_integral
signal = unretarded_loss(E_above, T_high, eps_above, q_high)
assert abs(direct / signal - 1) < 1e-6

# Foil: work done by the electron equals energy in the outgoing waves
for T in (T_low, T_high):
    for fraction in (0.2, 0.5, 0.9):
        q = fraction * k0
        work, A, F = foil_work(q, E_below, T, eps_real, 100.0)
        flux = np.sqrt(1 - fraction**2) * (abs(A)**2 + abs(F)**2)
        assert abs(-work.real / flux - 1) < 1e-6

# Foil: contour integral against a dense sum on the real axis
q_mid = (np.arange(400000) + 0.5) * 8 * k0 / 400000
lossy = eps_real + 1j
row = foil_work(q_mid, E_below, T_high, lossy, 300.0)[0].real
real_axis = -ALPHA / (np.pi**2 * E_below)
real_axis *= np.sum(2 * np.pi * q_mid * row) * 8 * k0 / 400000
path = foil_loss(E_below, T_high, lossy, 300.0, 8 * k0)
assert abs(path / real_axis - 1) < 2e-3

# Foil: added thickness of a thick absorbing foil loses at the bulk rate
thick = [foil_loss(E_below, T_high, lossy, t, q_high) for t in (1e4, 1.2e4)]
bulk_lossy = bulk_loss(E_below, T_high, lossy, q_high)
assert abs((thick[1] - thick[0]) / 2000 / bulk_lossy - 1) < 0.01

# Consequence for the gap
bulk_below = bulk_loss(E_below, T_high, eps_real, q_high)
bulk_above = bulk_loss(E_above, T_high, eps_above, q_high)
assert abs(bulk_above / bulk_below - 1) < 0.02
assert bulk_below > 50 * signal
low_below = bulk_loss(E_below, T_low, eps_real, q_low)
low_above = bulk_loss(E_above, T_low, eps_above, q_low)
assert abs(low_below) < 1e-4 * low_above
foil_100 = foil_loss(E_below, T_high, eps_real, 100.0, q_high)
assert foil_100 > 10 * 100 * signal

theta_c = np.degrees(np.arccos(1 / (n * b_high)))
theta_tir = np.degrees(np.arcsin(1 / n))
assert theta_c > theta_tir

print(f"index n (rough, Si near 1 eV): {n}")
print(f"electron rest energy: {MC2/1e3:.3f} keV")
print(f"threshold v/c: {1/n:.5f}")
print(f"threshold Lorentz factor: {1 + T_c/MC2:.5f}")
print(f"threshold kinetic energy: {T_c/1e3:.2f} keV")
print(f"threshold in hartree: {T_c/sc.value('Hartree energy in eV'):.1f}")
print(f"non-relativistic estimate: {MC2/(2*n**2)/1e3:.2f} keV")
print(f"recoil shift of threshold at 1 eV: {T_recoil - T_c:.2f} eV")
print(f"200 keV: Lorentz factor {1+T_high/MC2:.4f}, v/c {b_high:.4f}")
print(f"200 keV: n v/c = {n*b_high:.3f}")
print(f"200 keV: smallest index that radiates {1/b_high:.3f}")
print(f"20 keV: v/c {speed(T_low):.4f}, n v/c {n*speed(T_low):.4f}")
print(f"Cherenkov angle to beam at 200 keV: {theta_c:.1f} deg")
print(f"total-reflection angle Si/vacuum: {theta_tir:.1f} deg")
print(f"transverse wave number at 1 eV: {q_peak:.5f} 1/nm")
print(f"electron deflection at 1 eV: {deflection*1e6:.2f} microrad")
print(f"collection half-angle: {angle*1e3:.1f} mrad")
print(f"gap (rough): {E_gap} eV; losses at {E_below}, {E_above} eV")
print(f"absorption prefactor (rough): {A_abs:.0f} 1/(cm eV^2)")
print(f"absorption at 1.5 eV: {absorption:.0f} 1/cm")
print(f"eps2 at 1.5 eV: {eps2:.4f}")
print(f"Im(-1/eps) at 1.5 eV: {(-1/eps_above).imag:.3e}")
print(f"Cherenkov yield, 200 keV: {scale:.3e} 1/(eV nm)")
print(f"same for 100 nm, bulk rate: {100*scale:.3e} 1/eV")
print(f"interband signal, 1.5 eV: {signal:.3e} 1/(eV nm)")
print(f"Cherenkov / interband signal: {scale/signal:.0f}")
print(f"bulk 200 keV, loss at 1.0 eV: {bulk_below:.4e} 1/(eV nm)")
print(f"bulk 200 keV, loss at 1.5 eV: {bulk_above:.4e} 1/(eV nm)")
print(f"change across gap, n fixed: {100*(bulk_above/bulk_below-1):.2f} percent")
print(f"bulk 20 keV, loss at 1.0 eV: {abs(low_below):.1e} 1/(eV nm)")
print(f"bulk 20 keV, loss at 1.5 eV: {low_above:.3e} 1/(eV nm)")
print(f"light wavelength in Si at 1 eV: {2*np.pi/k0/n:.0f} nm")
for T, q_max in ((T_high, q_high), (T_low, q_low)):
    for t in (50.0, 100.0, 300.0):
        lo = foil_loss(E_below, T, eps_real, t, q_max)
        hi = foil_loss(E_above, T, eps_above, t, q_max)
        print(f"foil {t:.0f} nm, {T/1e3:.0f} keV: loss at 1.0 eV "
              f"{lo:.3e}, at 1.5 eV {hi:.3e} 1/eV")
    clear = foil_loss(E_above, T, eps_real, 100.0, q_max)
    dark = foil_loss(E_above, T, eps_above, 100.0, q_max)
    print(f"100 nm, {T/1e3:.0f} keV, 1.5 eV: no absorption {clear:.3e}, "
          f"absorption adds {dark-clear:.2e} 1/eV")
print(f"100 nm foil / bulk rate, 200 keV, 1 eV: {foil_100/(100*scale):.3f}")
for index in (4.0, 5.0, 6.0):
    print(f"threshold if n = {index}: {threshold(index)/1e3:.2f} keV")
print(f"threshold shift for n + 0.02: {threshold(n+0.02)-T_c:.0f} eV")
print("success")
```

It prints:

```
index n (rough, Si near 1 eV): 3.5
electron rest energy: 510.999 keV
threshold v/c: 0.28571
threshold Lorentz factor: 1.04350
threshold kinetic energy: 22.23 keV
threshold in hartree: 816.9
non-relativistic estimate: 20.86 keV
recoil shift of threshold at 1 eV: 0.50 eV
200 keV: Lorentz factor 1.3914, v/c 0.6953
200 keV: n v/c = 2.434
200 keV: smallest index that radiates 1.438
20 keV: v/c 0.2719, n v/c 0.9515
Cherenkov angle to beam at 200 keV: 65.7 deg
total-reflection angle Si/vacuum: 16.6 deg
transverse wave number at 1 eV: 0.01617 1/nm
electron deflection at 1 eV: 6.45 microrad
collection half-angle: 5.0 mrad
gap (rough): 1.12 eV; losses at 1.0, 1.5 eV
absorption prefactor (rough): 6000 1/(cm eV^2)
absorption at 1.5 eV: 866 1/cm
eps2 at 1.5 eV: 0.0399
Im(-1/eps) at 1.5 eV: 2.658e-04
Cherenkov yield, 200 keV: 3.074e-05 1/(eV nm)
same for 100 nm, bulk rate: 3.074e-03 1/eV
interband signal, 1.5 eV: 9.118e-08 1/(eV nm)
Cherenkov / interband signal: 337
bulk 200 keV, loss at 1.0 eV: 3.0737e-05 1/(eV nm)
bulk 200 keV, loss at 1.5 eV: 3.0779e-05 1/(eV nm)
change across gap, n fixed: 0.14 percent
bulk 20 keV, loss at 1.0 eV: 3.8e-20 1/(eV nm)
bulk 20 keV, loss at 1.5 eV: 4.742e-07 1/(eV nm)
light wavelength in Si at 1 eV: 354 nm
foil 50 nm, 200 keV: loss at 1.0 eV 1.093e-03, at 1.5 eV 1.099e-03 1/eV
foil 100 nm, 200 keV: loss at 1.0 eV 1.994e-03, at 1.5 eV 1.608e-03 1/eV
foil 300 nm, 200 keV: loss at 1.0 eV 1.143e-02, at 1.5 eV 1.318e-02 1/eV
100 nm, 200 keV, 1.5 eV: no absorption 1.577e-03, absorption adds 3.15e-05 1/eV
foil 50 nm, 20 keV: loss at 1.0 eV 1.815e-04, at 1.5 eV 2.500e-04 1/eV
foil 100 nm, 20 keV: loss at 1.0 eV 5.000e-04, at 1.5 eV 7.701e-04 1/eV
foil 300 nm, 20 keV: loss at 1.0 eV 6.453e-04, at 1.5 eV 5.714e-04 1/eV
100 nm, 20 keV, 1.5 eV: no absorption 7.183e-04, absorption adds 5.19e-05 1/eV
100 nm foil / bulk rate, 200 keV, 1 eV: 0.649
threshold if n = 4.0: 16.76 keV
threshold if n = 5.0: 10.54 keV
threshold if n = 6.0: 7.25 keV
threshold shift for n + 0.02: -268 eV
success
```
